# On-resistance and breakdown voltage of a uniformly doped unipolar drift region: test program

```python
"""Specific on-resistance of a uniformly doped unipolar drift region.

Result under test: for a triangular field at breakdown,
    R_on = 4 V_B^2 / (epsilon mu E_c^3),
and, if punch-through is allowed at the same fixed E_c, the minimum is
    R_min = (27/8) V_B^2 / (epsilon mu E_c^3).
V_B: breakdown voltage (V); epsilon: permittivity (F/m);
mu: low-field electron mobility (m^2/(V s)); E_c: critical field (V/m);
R_on, R_min: resistance times area (ohm m^2).
Material inputs are rough representative values, not precise data.
"""
import numpy as np
from scipy.constants import e as q, epsilon_0, k as k_B
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

V_target = 1200.0
temperature = 300.0
target_resistance = 0.01
thermal_voltage = k_B * temperature / q

# name: (relative permittivity, mobility, critical field)
materials = {
    "Si": (12.0, 0.14, 2.5e7),
    "4H-SiC": (10.0, 0.09, 2.5e8),
    "GaN": (10.0, 0.10, 3.0e8),
}


def triangular_design(V, eps, mu, Ec):
    """Thickness, doping and specific resistance from the derived formulas."""
    width = 2 * V / Ec
    doping = eps * Ec**2 / (2 * q * V)
    resistance = 4 * V**2 / (eps * mu * Ec**3)
    return width, doping, resistance


def boltzmann_depletion(V, eps, doping):
    """Peak field and depleted width from Poisson with Boltzmann electrons.

    u is the electron barrier divided by kT; length is in Debye lengths.
    Integration runs from the neutral bulk towards the junction.
    The depletion edge is where the electron density is half the doping.
    """
    debye = np.sqrt(eps * thermal_voltage / (q * doping))
    u_end = V / thermal_voltage

    def rhs(x, y):
        return [y[1], -np.expm1(-y[0])]

    def half_density(x, y):
        return y[0] - np.log(2.0)

    def junction(x, y):
        return y[0] - u_end

    junction.terminal = True
    sol = solve_ivp(rhs, (0.0, 5000.0), [1e-6, 1e-6], method="DOP853",
                    rtol=1e-10, atol=1e-12, events=[half_density, junction])
    assert sol.success and len(sol.t_events[1]) == 1
    peak_field = sol.y_events[1][0][1] * thermal_voltage / debye
    width = (sol.t_events[1][0] - sol.t_events[0][0]) * debye
    return peak_field, width


# Test the triangular-field design without a sharp depletion edge.
# Thermal smearing is of order sqrt(kT/(2qV)), hence 1 percent for the width.
largest_field_error = 0.0
largest_resistance_error = 0.0
for eps_r, mu, Ec in materials.values():
    eps = eps_r * epsilon_0
    for V in (600.0, V_target):
        width, doping, resistance = triangular_design(V, eps, mu, Ec)
        peak, width_num = boltzmann_depletion(V, eps, doping)
        resistance_num = width_num / (q * mu * doping)
        field_error = abs(peak / Ec - 1)
        resistance_error = abs(resistance_num / resistance - 1)
        assert field_error < 1e-4
        assert abs(width_num / width - 1) < 0.01
        assert resistance_error < 0.01
        largest_field_error = max(largest_field_error, field_error)
        largest_resistance_error = max(largest_resistance_error,
                                       resistance_error)

# Numerical search over all uniform designs, including partly undepleted ones.
midpoints = (np.arange(400) + 0.5) / 400


def blocking_voltage(doping, widths, eps, Ec):
    """Integral of the breakdown field, which is zero beyond depletion."""
    widths = np.atleast_1d(widths)
    x = widths[:, None] * midpoints[None, :]
    field = np.maximum(Ec - q * doping * x / eps, 0.0)
    return widths * field.mean(axis=1)


eps_r, mu, Ec = materials["4H-SiC"]
eps = eps_r * epsilon_0
W0, N0, R0 = triangular_design(V_target, eps, mu, Ec)
unit_resistance = V_target**2 / (eps * mu * Ec**3)

scan_minimum = np.inf
widths = np.linspace(0.5, 1.5, 101) * W0
for doping in np.linspace(0.2, 1.4, 121) * N0:
    voltages = blocking_voltage(doping, widths, eps, Ec)
    allowed = widths[voltages >= V_target * (1 - 1e-6)]
    if allowed.size:
        scan_minimum = min(scan_minimum, allowed.min() / (q * mu * doping))
scan_coefficient = scan_minimum / unit_resistance


def width_for_target(doping):
    return W0 * brentq(
        lambda w: blocking_voltage(doping, w * W0, eps, Ec)[0] - V_target,
        0.4, 1.0)


def punch_through_coefficient(doping_ratio):
    doping = doping_ratio * N0
    return width_for_target(doping) / (q * mu * doping) / unit_resistance


best = minimize_scalar(punch_through_coefficient, bounds=(0.3, 0.999),
                       method="bounded", options={"xatol": 1e-8})
best_width_ratio = width_for_target(best.x * N0) / W0
assert best.success
assert abs(best.fun - 27 / 8) < 1e-5
assert abs(best.x - 8 / 9) < 1e-3
assert abs(best_width_ratio - 3 / 4) < 1e-3
# The coarse grid can miss the optimum by about one grid spacing.
assert 27 / 8 * (1 - 1e-5) < scan_coefficient < 27 / 8 * 1.02

# Worked comparison.
print(f"Breakdown voltage: {V_target:.0f} V")
print(f"Temperature for Poisson test: {temperature:.0f} K")
print(f"Chosen drift resistance: {target_resistance:.2f} ohm")
results = {}
for name, (eps_r, mu, Ec) in materials.items():
    eps = eps_r * epsilon_0
    W, N, R = triangular_design(V_target, eps, mu, Ec)
    results[name] = R
    print(f"{name} relative permittivity (rough input): {eps_r:.0f}")
    print(f"{name} mobility (rough input): {mu:.2f} m^2/(V s)")
    print(f"{name} critical field (rough input): {Ec:.1e} V/m")
    print(f"{name} permittivity: {eps:.3e} F/m")
    print(f"{name} thickness: {W:.2e} m")
    print(f"{name} doping: {N:.2e} m^-3")
    print(f"{name} R_on: {R:.2e} ohm m^2 = {R * 1e7:.3g} mohm cm^2")
    print(f"{name} punch-through minimum: {R * best.fun / 4:.2e} ohm m^2")
    print(f"{name} area for chosen resistance: "
          f"{R / target_resistance:.2e} m^2")

eps_si, mu_si, Ec_si = materials["Si"]
for name in ("4H-SiC", "GaN"):
    eps_r, mu, Ec = materials[name]
    print(f"{name}/Si permittivity factor: {eps_r / eps_si:.3f}")
    print(f"{name}/Si mobility factor: {mu / mu_si:.3f}")
    print(f"{name}/Si cubed-field factor: {(Ec / Ec_si)**3:.0f}")
    print(f"Si/{name} resistance ratio: {results['Si'] / results[name]:.0f}")
print(f"4H-SiC/GaN resistance ratio: "
      f"{results['4H-SiC'] / results['GaN']:.2f}")

eps_r, mu, Ec = materials["4H-SiC"]
R_lower_field = triangular_design(V_target, eps_r * epsilon_0, mu, 0.9 * Ec)[2]
print(f"R_on factor if E_c is 10 percent lower: "
      f"{R_lower_field / results['4H-SiC']:.2f}")
print(f"Numerical minimum prefactor: {best.fun:.4f}")
print(f"Optimum/triangular doping: {best.x:.4f}")
print(f"Optimum/triangular thickness: {best_width_ratio:.4f}")
print(f"Coarse-scan minimum prefactor: {scan_coefficient:.3f}")
print(f"Largest relative peak-field error: {largest_field_error:.1e}")
print(f"Largest relative resistance error: {largest_resistance_error:.1e}")
print("tests ok")
```

It prints:

```
Breakdown voltage: 1200 V
Temperature for Poisson test: 300 K
Chosen drift resistance: 0.01 ohm
Si relative permittivity (rough input): 12
Si mobility (rough input): 0.14 m^2/(V s)
Si critical field (rough input): 2.5e+07 V/m
Si permittivity: 1.063e-10 F/m
Si thickness: 9.60e-05 m
Si doping: 1.73e+20 m^-3
Si R_on: 2.48e-05 ohm m^2 = 248 mohm cm^2
Si punch-through minimum: 2.09e-05 ohm m^2
Si area for chosen resistance: 2.48e-03 m^2
4H-SiC relative permittivity (rough input): 10
4H-SiC mobility (rough input): 0.09 m^2/(V s)
4H-SiC critical field (rough input): 2.5e+08 V/m
4H-SiC permittivity: 8.854e-11 F/m
4H-SiC thickness: 9.60e-06 m
4H-SiC doping: 1.44e+22 m^-3
4H-SiC R_on: 4.63e-08 ohm m^2 = 0.463 mohm cm^2
4H-SiC punch-through minimum: 3.90e-08 ohm m^2
4H-SiC area for chosen resistance: 4.63e-06 m^2
GaN relative permittivity (rough input): 10
GaN mobility (rough input): 0.10 m^2/(V s)
GaN critical field (rough input): 3.0e+08 V/m
GaN permittivity: 8.854e-11 F/m
GaN thickness: 8.00e-06 m
GaN doping: 2.07e+22 m^-3
GaN R_on: 2.41e-08 ohm m^2 = 0.241 mohm cm^2
GaN punch-through minimum: 2.03e-08 ohm m^2
GaN area for chosen resistance: 2.41e-06 m^2
4H-SiC/Si permittivity factor: 0.833
4H-SiC/Si mobility factor: 0.643
4H-SiC/Si cubed-field factor: 1000
Si/4H-SiC resistance ratio: 536
GaN/Si permittivity factor: 0.833
GaN/Si mobility factor: 0.714
GaN/Si cubed-field factor: 1728
Si/GaN resistance ratio: 1029
4H-SiC/GaN resistance ratio: 1.92
R_on factor if E_c is 10 percent lower: 1.37
Numerical minimum prefactor: 3.3750
Optimum/triangular doping: 0.8889
Optimum/triangular thickness: 0.7500
Coarse-scan minimum prefactor: 3.378
Largest relative peak-field error: 2.2e-05
Largest relative resistance error: 7.7e-04
tests ok
```
